# Dissolved silica in a recirculated nitride etch bath with bleed and filtration: a program that tests the result

```python
# Dissolved silicon c(t) in a recirculated hot phosphoric acid nitride etch bath.
# Result under test:
#   V dc/dt = G(t) + q (c_feed - c) - b max(c - c_sat, 0),
#   b = Q (1 - exp(-k V_filter / Q)),
# solved by exponentials joined at c = c_sat, with a unique periodic state.
# V tank volume (L), G silicon source (mg/min) during the etch part of a cycle,
# q bleed-and-feed rate (L/min), Q filter flow (L/min), k deposition constant
# (1/min), c in mg Si per litre, c_sat solubility, time in minutes.
from collections import namedtuple
import math
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

Bath = namedtuple("Bath", "V q b c_feed c_sat G t_etch period")


def exponential_piece(c0, dt, rate, target):
    """End value and time integral of a relaxation towards target."""
    end = target + (c0 - target) * math.exp(-rate * dt)
    return end, target * dt + (c0 - end) / rate


def regime(bath, G, above):
    """Relaxation rate and target below or above the solubility."""
    if above:
        total = bath.q + bath.b
        target = (G + bath.q * bath.c_feed + bath.b * bath.c_sat) / total
        return total / bath.V, target
    return bath.q / bath.V, bath.c_feed + G / bath.q


def advance(bath, c0, dt, G):
    """Closed form at constant source: end, integral, deposit, crossing time."""
    above = c0 > bath.c_sat
    rate, target = regime(bath, G, above)
    end, area = exponential_piece(c0, dt, rate, target)
    if (end > bath.c_sat) == above:
        deposit = bath.b * (area - bath.c_sat * dt) if above else 0.0
        return end, area, deposit, math.nan
    t_cross = math.log((c0 - target) / (bath.c_sat - target)) / rate
    _, area1 = exponential_piece(c0, t_cross, rate, target)
    rate2, target2 = regime(bath, G, not above)
    rest = dt - t_cross
    end, area2 = exponential_piece(bath.c_sat, rest, rate2, target2)
    upper_area, upper_time = (area1, t_cross) if above else (area2, rest)
    deposit = bath.b * (upper_area - bath.c_sat * upper_time)
    return end, area1 + area2, deposit, t_cross


def cycle(bath, c0):
    peak, area1, dep1, t_up = advance(bath, c0, bath.t_etch, bath.G)
    idle = bath.period - bath.t_etch
    end, area2, dep2, t_down = advance(bath, peak, idle, 0.0)
    return dict(start=c0, peak=peak, end=end, deposit=dep1 + dep2,
                mean=(area1 + area2) / bath.period, t_up=t_up, t_down=t_down)


def periodic_state(bath):
    top = bath.c_feed + bath.G / bath.q
    start = brentq(lambda c: cycle(bath, c)["end"] - c, bath.c_feed, top,
                   xtol=1e-11)
    return cycle(bath, start)


def bleed_only_rise(bath):
    """Periodic peak minus feed concentration when nothing precipitates."""
    a = bath.q / bath.V
    return (bath.G / bath.q * (1 - math.exp(-a * bath.t_etch))
            / (1 - math.exp(-a * bath.period)))


def averaged_load_level(bath):
    """Steady concentration if the source is spread evenly over the cycle."""
    G_mean = bath.G * bath.t_etch / bath.period
    above = bath.c_feed + G_mean / bath.q > bath.c_sat
    return regime(bath, G_mean, above)[1]


def balance(t, y, bath, G, oxide):
    """Direct mass balance; y = concentration, filter mass, net bleed mass."""
    c = y[0]
    excess = max(c - bath.c_sat, 0.0)
    source = G * (1 + oxide * max(1 - c / bath.c_sat, 0.0))
    out = bath.q * (c - bath.c_feed)
    return [(source - out - bath.b * excess) / bath.V, bath.b * excess, out]


def simulate(bath, c0, batches, oxide=0.0):
    """Numerical integration; rows: start, peak, end, deposit, net bleed."""
    rows = []
    for _ in range(batches):
        y = [c0, 0.0, 0.0]
        ends = []
        for dt, G in ((bath.t_etch, bath.G), (bath.period - bath.t_etch, 0.0)):
            sol = solve_ivp(balance, (0, dt), y, method="DOP853", rtol=1e-9,
                            atol=1e-9, max_step=3.0, args=(bath, G, oxide))
            y = sol.y[:, -1]
            ends.append(y[0])
        rows.append([c0, ends[0], ends[1], y[1], y[2]])
        c0 = ends[1]
    return np.array(rows)


# ---------------- inputs of the worked example (round model values) ----------
M_Si, M_N, M_O = 28.085, 14.007, 15.999          # g/mol
wafers, diameter_cm, film_nm, etch_nm_min = 50, 30.0, 150.0, 5.0
rho_nitride, rho_oxide = 2.9, 2.2                # g/cm3
V, q, Q, V_filter, k = 50.0, 0.18, 10.0, 1.0, 0.5
c_feed, c_sat, period = 0.0, 160.0, 60.0
acid_density = 1.6                               # kg/L
fresh_selectivity = 40.0                         # nitride/oxide rate, no silica

area_cm2 = 2 * math.pi * diameter_cm**2 / 4
w_Si = 3 * M_Si / (3 * M_Si + 4 * M_N)
G = wafers * area_cm2 * rho_nitride * etch_nm_min * 1e-7 * w_Si * 1e3
t_etch = film_nm / etch_nm_min
batch_Si = G * t_etch
b = Q * (1 - math.exp(-k * V_filter / Q))
bath = Bath(V, q, b, c_feed, c_sat, G, t_etch, period)

# Source: count silicon atoms in the removed film, in SI units.
film_m3 = wafers * 2 * math.pi * (diameter_cm / 200)**2 * film_nm * 1e-9
unit_kg = (3 * M_Si + 4 * M_N) * constants.atomic_mass
atoms = 3 * film_m3 * rho_nitride * 1e3 / unit_kg
assert abs(atoms * M_Si * constants.atomic_mass * 1e6 / batch_Si - 1) < 1e-9

# Filter law: follow a fluid element through the filter, weak and strong capture.
for k_test in (k, 20.0):
    transit = V_filter / Q
    element = solve_ivp(lambda t, c: -k_test * np.maximum(c - c_sat, 0),
                        (0, transit), [200.0], rtol=1e-10, atol=1e-10)
    removed = Q * (200.0 - element.y[0, -1])
    law = Q * (1 - math.exp(-k_test * V_filter / Q)) * (200.0 - c_sat)
    assert abs(removed / law - 1) < 1e-6

# Closed form against direct integration, from fresh and from supersaturated.
numeric = simulate(bath, c_feed, 60)
other = bath._replace(c_feed=20.0, b=3.0, q=0.25)
for case, c0, rows in ((bath, c_feed, numeric),
                       (other, 190.0, simulate(other, 190.0, 15))):
    c = c0
    for row in rows:
        exact = cycle(case, c)
        assert abs(exact["peak"] - row[1]) < 1e-4
        assert abs(exact["end"] - row[2]) < 1e-4
        assert abs(exact["deposit"] - row[3]) < 1e-2
        c = exact["end"]

# Periodic state against the long run, and the silicon budget.
state = periodic_state(bath)
assert abs(state["start"] - numeric[-1, 0]) < 1e-3
assert abs(state["peak"] - numeric[-1, 1]) < 1e-3
bleed_Si = q * (state["mean"] - c_feed) * period
assert abs(bleed_Si - numeric[-1, 4]) < 0.05
assert abs(bleed_Si + state["deposit"] - batch_Si) < 1e-5

# Start-up: first batch whose peak passes the solubility.
rise = bleed_only_rise(bath)
aT = q * period / V
first = math.ceil(-math.log(1 - (c_sat - c_feed) / rise) / aT)
assert np.all(numeric[:first - 1, 1] < c_sat) and numeric[first - 1, 1] > c_sat
trough = c_feed + (rise * (1 - math.exp(-(first - 1) * aT))
                   * math.exp(-q * (period - t_etch) / V))
assert abs(trough - numeric[first - 1, 0]) < 1e-4
t_first = advance(bath, trough, t_etch, G)[3]
check = solve_ivp(balance, (0, t_first), [numeric[first - 1, 0], 0, 0],
                  rtol=1e-9, atol=1e-9, args=(bath, G, 0.0))
assert abs(check.y[0, -1] - c_sat) < 1e-4

# Two different starts approach each other between the two exponential bounds.
low, high = simulate(bath, 0.0, 8), simulate(bath, 300.0, 8)
for n in range(1, 9):
    gap = high[n - 1, 2] - low[n - 1, 2]
    assert 300 * math.exp(-n * (q + b) * period / V) - 1e-5 < gap
    assert gap < 300 * math.exp(-n * aT) + 1e-5

# Critical bleed: numerical long runs on both sides of it.
q_crit = brentq(lambda x: c_feed + bleed_only_rise(bath._replace(q=x)) - c_sat,
                0.02, 2.0)
q_average = batch_Si / period / (c_sat - c_feed)
assert q_crit > q_average
assert simulate(bath._replace(q=0.99 * q_crit), 0.0, 60)[-1, 3] > 1e-3
assert simulate(bath._replace(q=1.01 * q_crit), 0.0, 60)[-1, 3] == 0.0

# Averaging the load: upper bound on the mean, lower bound on the deposit.
sweep = []
for q_i in (0.10, 0.15, 0.18, 0.20, 0.25):
    case = bath._replace(q=q_i)
    s = periodic_state(case)
    level = averaged_load_level(case)
    average_deposit = b * max(level - c_sat, 0) * period
    assert s["mean"] <= level + 1e-7
    assert s["deposit"] >= average_deposit - 1e-5
    sweep.append((q_i, s["start"], s["peak"], s["mean"], level,
                  s["deposit"], average_deposit))
rapid = bath._replace(t_etch=t_etch / 100, period=period / 100)
assert abs(periodic_state(rapid)["mean"] - averaged_load_level(bath)) < 0.01


# Filter resolved into cells with its own inventory, started at the cycle trough.
def resolved_peak(volume, cells=30, batches=10):
    k_local = k * V_filter / volume

    def rhs(t, c, source):
        inflow = np.concatenate(([c[0]], c[1:-1]))
        d = np.empty_like(c)
        d[0] = (source + q * (c_feed - c[0]) + Q * (c[-1] - c[0])) / V
        d[1:] = (cells * Q / volume * (inflow - c[1:])
                 - k_local * np.maximum(c[1:] - c_sat, 0))
        return d

    c = np.full(cells + 1, state["start"])
    for _ in range(batches):
        for dt, source in ((t_etch, G), (period - t_etch, 0.0)):
            sol = solve_ivp(rhs, (0, dt), c, method="LSODA", rtol=1e-8,
                            atol=1e-8, args=(source,))
            c = sol.y[:, -1]
            if source > 0:
                peak = c[0]
    return peak


shift_full = resolved_peak(V_filter) - state["peak"]
shift_half = resolved_peak(V_filter / 2) - state["peak"]
assert abs(shift_full) < V_filter / V * c_sat
assert abs(shift_half) < 0.7 * abs(shift_full)

# Oxide of equal exposed area, its etch rate falling linearly to zero at c_sat.
oxide_ratio = ((rho_oxide / (M_Si + 2 * M_O))
               / (3 * rho_nitride / (3 * M_Si + 4 * M_N)) / fresh_selectivity)
with_oxide = simulate(bath, c_feed, 60, oxide_ratio)
oxide_shift = with_oxide[:, 1] - numeric[:, 1]
assert oxide_shift[-1] < 0.2 * oxide_shift.max()

# A sink proportional to c itself would hold the loaded bath below solubility.
wrong_level = (batch_Si / period + q * c_feed) / (q + b)
assert wrong_level < c_sat

# ------------------------------- printed numbers ------------------------------
print(f"Tank {V:.0f} L, bleed {q:.2f} L/min, filter flow {Q:.0f} L/min")
print(f"Filter volume {V_filter:.1f} L, deposition constant {k:.1f} 1/min")
print(f"Solubility {c_sat:.0f} mg/L, feed {c_feed:.0f} mg/L (as Si)")
print(f"Wafers {wafers}, diameter {diameter_cm * 10:.0f} mm, both faces")
print(f"Film {film_nm:.0f} nm, etch rate {etch_nm_min:.0f} nm/min")
print(f"Nitride density {rho_nitride} g/cm3, oxide {rho_oxide} g/cm3")
print(f"Molar masses Si {M_Si}, N {M_N}, O {M_O} g/mol")
print(f"Etch time {t_etch:.0f} min, period {period:.0f} min")
print(f"Nitride area per wafer {area_cm2:.1f} cm2")
print(f"Si mass fraction of nitride {w_Si:.4f}")
print(f"Source G {G:.2f} mg/min, cycle mean {batch_Si / period:.2f} mg/min")
print(f"Si per batch {batch_Si:.1f} mg, {batch_Si / V:.2f} mg/L of tank")
print(f"Filter removal coefficient b {b:.4f} L/min")
print(f"Relaxation time below c_sat {V / q:.1f} min")
print(f"Relaxation time above c_sat {V / (q + b):.1f} min")
for name, source in (("etch", G), ("idle", 0.0)):
    print(f"Targets, {name}: below {regime(bath, source, False)[1]:.2f},"
          f" above {regime(bath, source, True)[1]:.2f} mg/L")
print(f"Bleed-only periodic peak {c_feed + rise:.2f} mg/L")
print(f"First batch to pass c_sat: number {first}")
print(f"  its starting level {trough:.2f} mg/L")
print(f"  crossing {t_first:.2f} min into etch,"
      f" {((first - 1) * period + t_first) / 60:.2f} h from start")
print(f"Periodic trough {state['start']:.2f} mg/L"
      f" = {state['start'] / acid_density:.1f} ppm by mass")
print(f"Periodic peak {state['peak']:.2f} mg/L"
      f" = {state['peak'] / acid_density:.1f} ppm by mass")
print(f"  (acid density {acid_density} kg/L)")
print(f"Periodic mean {state['mean']:.2f} mg/L")
print(f"Upward crossing {state['t_up']:.2f} min after etch start")
print(f"Downward crossing {state['t_down']:.2f} min after etch end")
print(f"Si to bleed {bleed_Si:.1f} mg, to filter {state['deposit']:.1f} mg/cycle")
print(f"Filter share {100 * state['deposit'] / batch_Si:.2f} %")
silica_day = (state["deposit"] * (M_Si + 2 * M_O) / M_Si * 1440 / period / 1e3)
print(f"Filter load as SiO2 {silica_day:.2f} g/day")
print(f"Critical bleed {q_crit:.4f} L/min, averaged estimate {q_average:.4f}")
print("Bleed L/min: trough, peak, mean, averaged-load level (mg/L);")
print("  filter Si per cycle, averaged-load estimate (mg)")
for r in sweep:
    print(f"{r[0]:.2f}: {r[1]:.2f}, {r[2]:.2f}, {r[3]:.2f}, {r[4]:.2f};"
          f" {r[5]:.1f}, {r[6]:.1f}")
print(f"Peak shift, resolved filter {V_filter:.1f} L: {shift_full:.3f} mg/L")
print(f"Peak shift, resolved filter {V_filter / 2:.1f} L: {shift_half:.3f} mg/L")
print(f"Fresh-bath nitride/oxide selectivity {fresh_selectivity:.0f}")
print(f"Oxide/nitride Si source, fresh bath {100 * oxide_ratio:.2f} %")
print(f"Oxide peak shift: largest {oxide_shift.max():.3f},"
      f" periodic {oxide_shift[-1]:.4f} mg/L")
print(f"Level if sink were b*c: {wrong_level:.1f} mg/L")
print("checks complete")
```

Output:

```
Tank 50 L, bleed 0.18 L/min, filter flow 10 L/min
Filter volume 1.0 L, deposition constant 0.5 1/min
Solubility 160 mg/L, feed 0 mg/L (as Si)
Wafers 50, diameter 300 mm, both faces
Film 150 nm, etch rate 5 nm/min
Nitride density 2.9 g/cm3, oxide 2.2 g/cm3
Molar masses Si 28.085, N 14.007, O 15.999 g/mol
Etch time 30 min, period 60 min
Nitride area per wafer 1413.7 cm2
Si mass fraction of nitride 0.6006
Source G 61.56 mg/min, cycle mean 30.78 mg/min
Si per batch 1846.8 mg, 36.94 mg/L of tank
Filter removal coefficient b 0.4877 L/min
Relaxation time below c_sat 277.8 min
Relaxation time above c_sat 74.9 min
Targets, etch: below 341.99, above 209.06 mg/L
Targets, idle: below 0.00, above 116.87 mg/L
Bleed-only periodic peak 180.22 mg/L
First batch to pass c_sat: number 11
  its starting level 143.12 mg/L
  crossing 24.64 min into etch, 10.41 h from start
Periodic trough 152.74 mg/L = 95.5 ppm by mass
Periodic peak 171.06 mg/L = 106.9 ppm by mass
  (acid density 1.6 kg/L)
Periodic mean 161.91 mg/L
Upward crossing 10.87 min after etch start
Downward crossing 17.09 min after etch end
Si to bleed 1748.6 mg, to filter 98.1 mg/cycle
Filter share 5.31 %
Filter load as SiO2 5.04 g/day
Critical bleed 0.2041 L/min, averaged estimate 0.1924
Bleed L/min: trough, peak, mean, averaged-load level (mg/L);
  filter Si per cycle, averaged-load estimate (mg)
0.10: 176.01, 194.29, 185.15, 185.15; 735.9, 735.9
0.15: 161.51, 179.75, 170.63, 170.63; 311.1, 311.1
0.18: 152.74, 171.06, 161.91, 162.96; 98.1, 86.8
0.20: 144.21, 162.65, 153.43, 153.90; 5.6, 0.0
0.25: 113.90, 132.33, 123.12, 123.12; 0.0, 0.0
Peak shift, resolved filter 1.0 L: -0.125 mg/L
Peak shift, resolved filter 0.5 L: -0.062 mg/L
Fresh-bath nitride/oxide selectivity 40
Oxide/nitride Si source, fresh bath 1.48 %
Oxide peak shift: largest 0.920, periodic 0.0077 mg/L
Level if sink were b*c: 46.1 mg/L
checks complete
```
